\section*{Why is the channel resistance in split $C$--$V$ divided by 12?}

I am taking a split $C$--$V$ curve of a pMOSFET with a gate length of 10~$\mu$m at 100~kHz. Source and drain are tied together, and I read the current they carry in response to the small gate signal. For the distributed channel I was given
\begin{equation}
Y=j\omega C W L\,\frac{\tanh k}{k},\qquad k=\frac{L}{2}\sqrt{j\omega C R_{\rm sh}},\qquad R_{\rm sh}=\frac{1}{\mu Q_i},
\end{equation}
with a low-frequency series resistance $R_{\rm sh}L/(12W)$ and the condition $\omega\ll 4\mu Q_i/(CL^2)$. My own guess was a single capacitor at mid-channel, reached from both ends, which gives $R_{\rm sh}L/(4W)$. Is there a model with one unknown that gives the 12, and is my frequency low enough?

\subsection*{Answer}

Yes to both, for the parameters assumed below. The one unknown should be the height of a parabola instead of the voltage of a single node.

\textbf{Premises.} Signals vary as $e^{j\omega t}$. The channel is uniform, source and drain have the same dc potential, and contact resistance and gate leakage are left out. $Q_i$ is the magnitude of the hole charge per area and $\mu$ the hole mobility. The depletion charge is held fixed, so the hole charge responds only to the difference between the channel signal $v$ and the gate signal $v_g$, with capacitance $C$ per area. The tied contacts are the reference, $v=0$.

Let $s=2x/L$ run from $-1$ at the source to $1$ at the drain. The hole current is $-\mu Q_iW\,dv/dx$, and the hole charge per area changes by $C(v-v_g)$. Continuity then gives
\begin{equation}
\frac{d^2v}{ds^2}+k^2(v_g-v)=0,\qquad v(\pm1)=0 .
\end{equation}
The current $I$ leaving through source and drain together defines $Y=I/v_g$. With $C_t=CWL$,
\begin{equation}
\frac{Y}{j\omega C_t}=\frac12\int_{-1}^{1}\Bigl(1-\frac{v}{v_g}\Bigr)ds .
\end{equation}

\textbf{One basis function.} Take
\begin{equation}
v=a\,v_g\,(1-s^2),
\end{equation}
which satisfies both boundary conditions. Fix $a$ by requiring that the left side of the differential equation, weighted with $1-s^2$, integrate to zero (Galerkin's condition):
\begin{equation}
-\frac{8a}{3}+k^2\Bigl(\frac43-\frac{16a}{15}\Bigr)=0
\quad\Rightarrow\quad a=\frac{5k^2}{10+4k^2}.
\end{equation}
The mean of $1-s^2$ is $2/3$, so
\begin{equation}
\frac{Y_1}{j\omega C_t}=1-\frac{2a}{3}=\frac{15+k^2}{15+6k^2}.
\end{equation}
Now write $R=R_{\rm sh}L/W$ for the end-to-end channel resistance, so that $k^2=j\omega RC_t/4$. Inverting $Y_1$ gives
\begin{equation}
\frac1{Y_1}=\frac{1}{j\omega C_t}+\frac{1}{\,12/R+j\omega C_t/5\,}.
\end{equation}
This is a circuit of three elements: the full capacitance $C_t$ in series with a resistor $R/12$ that is bridged by a capacitor $C_t/5$. As $\omega\to0$ the bridge carries no current, and the series resistance is $R/12=R_{\rm sh}L/(12W)$.

\textbf{Comparison with the full line.} Solving the differential equation without restricting the shape gives $1-v/v_g=\cosh(ks)/\cosh k$, whose mean is your $\tanh k/k$. Its expansion is
\begin{equation}
\frac{\tanh k}{k}=1-\frac{k^2}{3}+\frac{2k^4}{15}-\dots
\end{equation}
and the one-parabola result has the same three terms. The $12$ is therefore the line's own value. The reason is that for small $k$ the line's solution tends to $v=v_gk^2(1-s^2)/2$, which is the chosen parabola. One function is also the fewest possible: with none, $v=0$ and there is no resistance at all.

\textbf{What went wrong with the 4.} At low frequency the channel charges uniformly, so the current crossing position $s$ in the right half is $Is/2$. It reaches $I/2$ only at the contact. Each half has resistance $R/2$, and with $I$ as an rms value the dissipated power is
\begin{equation}
2\int_0^1\Bigl(\frac{Is}{2}\Bigr)^2\frac R2\,ds=\frac{R}{12}\,I^2 .
\end{equation}
A single capacitor at mid-channel sends $I/2$ through the whole of each half. That replaces $s^2$ by 1, and the result is $R/4$, three times too much.

\textbf{The frequency condition.} Define
\begin{equation}
\theta=|k^2|=\frac{\omega}{\omega_0},\qquad \omega_0=\frac{4\mu Q_i}{CL^2}.
\end{equation}
Writing $Y_1=G+j\omega C_p$, as a meter in parallel mode does, gives
\begin{equation}
\frac{C_p}{C_t}=\frac{75+2\theta^2}{75+12\theta^2},\qquad
\frac{G}{\omega C_t}=\frac{25\,\theta}{75+12\theta^2}.
\end{equation}
For $\theta\ll1$ the conductance term is $\theta/3$, while the capacitance falls short by the fraction $2\theta^2/15$. Both vanish for $\omega\ll\omega_0$, which is your condition. Here are the model and the line side by side:

\begin{center}
\begin{tabular}{ccccc}
$\theta$ & $C_p/C_t$, model & $C_p/C_t$, line & $G/\omega C_t$, model & $G/\omega C_t$, line\\ \hline
1/4 & 0.9917 & 0.9918 & 0.08251 & 0.08250\\
1 & 0.8851 & 0.8855 & 0.2874 & 0.2870\\
4 & 0.4007 & 0.4099 & 0.3745 & 0.3810
\end{tabular}
\end{center}

The two capacitances differ by 0.044\% at $\theta=1$ and by 2.2\% at $\theta=4$. For $\theta\to\infty$ they part: the model's ratio tends to $1/6$, whereas $\tanh k\to1$ makes the line's ratio tend to zero.

\textbf{Your transistor.} You gave the length and the frequency. For the rest I assume a model device in strong inversion with $W=$ 10~$\mu$m, $C=$ 0.01~F/m$^2$, $Q_i=$ 0.008~C/m$^2$ and $\mu=$ 80~cm$^2$/(V\,s). Then:

\begin{itemize}
\item The sheet resistance is 15.6~k$\Omega$ per square, and the total capacitance is 1.00~pF.
\item The series resistance $R/12$ is 1.30~k$\Omega$. Your guess of $R/4$ would be 3.91~k$\Omega$.
\item The scale $\omega_0/2\pi$ is 40.7~MHz, so at 100~kHz $\theta$ is 0.245\%.
\item The capacitance reads low by 0.80 parts per million, and $G/\omega C_t$ is 0.082\%.
\end{itemize}

To turn ``$\ll$'' into a number, allow a capacitance shortfall $\delta$ and solve the model for $\theta$:
\begin{equation}
\theta_\delta=\sqrt{\frac{75\,\delta}{10-12\,\delta}} .
\end{equation}
For $\delta=$ 1\% this gives $\theta_\delta=$ 0.27552, and solving the same condition numerically with $\tanh k/k$ gives 0.27556. Your device would reach that shortfall at 11.2~MHz. Since $\theta$ grows as $L^2$, at 100~kHz and with the other parameters unchanged the limit is a gate length of 106~$\mu$m. Your 10~$\mu$m channel is shorter than that, so under these assumptions the distributed channel does not spoil the curve at this bias. At another bias for which the premises hold, including the fixed depletion charge, put the corresponding $\mu$, $Q_i$ and $C$ into $\omega_0$.